**Kirkwood–Buff thermodynamic factor: an exact line mixture and a model melt**

The program tests $\Gamma=x_A(\partial\beta\mu_A/\partial x_A)_{T,p}=1/[1+\rho x_Ax_B(G_{AA}+G_{BB}-2G_{AB})]$. Here $\rho$ is the total number density, $x_i$ are the mole fractions, $\mu_i$ the chemical potentials, $\beta=1/kT$, and $G_{ij}$ is the integral of $g_{ij}-1$ over all space. For a one-dimensional mixture with nearest-neighbour forces it asserts that number fluctuations equal the response of the densities to the chemical potentials, and that both routes to $\Gamma$ agree; both print 1.70532437. For a hard-sphere melt with Gaussian attractions it asserts agreement between pair integrals and constant-pressure derivatives at four compositions. It also asserts that the excluded cores reproduce the hard-sphere direct correlation functions, that the stronger unlike attraction raises $\Gamma$, and that the embedding models keep the reference pressure. At $x_B=0.30$, 1200 K and 1 bar the melt has $\Gamma=1.862$. The liquid is superheated there, since the model's vapour pressure is about 19 bar, but raising the pressure to that value changes $\Gamma$ by less than 0.1%. The output also gives $\Gamma$ with the integrals cut at five radii. These are samples of an oscillating curve and don't bound the error, which reaches 14% for cut-offs between 0.5 and 1.0 nm and 4% between 1.0 and 1.5 nm. Several neglected effects are estimated too. An embedding energy per electron proportional to minus the square root of the electron density gives $\Gamma=0.646$ for three and two electrons per atom. That value depends strongly on the assumed form: the same square root taken per atom gives 1.866.

## Numerical verification

```python
"""
Result under test (Kirkwood-Buff thermodynamic factor of a binary liquid):
    Gamma = x_A d(mu_A/kT)/dx_A at constant T, p
          = 1 / (1 + rho x_A x_B (G_AA + G_BB - 2 G_AB)),
    G_ij  = integral of (g_ij - 1) over all space.
rho: total number density; x_i: mole fractions; g_ij: pair correlation
functions; mu_i: chemical potentials.
Part 1: exactly solvable one-dimensional mixture (lengths in sites).
Part 2: three-dimensional model melt (nm, eV, K), hard spheres in the
Percus-Yevick description plus Gaussian attractions in the random-phase
approximation. Species order in all arrays: A, B.
"""
import numpy as np
from scipy import constants
from scipy.fft import dst
from scipy.integrate import simpson
from scipy.optimize import brentq


def kirkwood_buff_factor(density, fractions, G):
    spread = G[0, 0] + G[1, 1] - 2 * G[0, 1]
    return 1 / (1 + density * fractions[0] * fractions[1] * spread)


# ---------- Part 1: exact mixture on a line, nearest-neighbour forces -------
SITES = 800
distance = np.arange(SITES)
cores_1d = np.array([[5, 6], [6, 7]])
well_depth_kT, well_width = 1.0, 3
boltzmann = np.zeros((SITES, 2, 2))
for i in range(2):
    for j in range(2):
        boltzmann[cores_1d[i, j]:, i, j] = 1.0
        if i != j:
            start = cores_1d[i, j]
            boltzmann[start:start + well_width, i, j] = np.exp(well_depth_kT)


def transfer_matrix(beta_p, log_z):
    """Weight of neighbour pairs, resolved by distance, and its sum."""
    root_z = np.exp(0.5 * np.asarray(log_z))
    by_distance = (boltzmann * np.exp(-beta_p * distance)[:, None, None]
                   * np.outer(root_z, root_z))
    return by_distance, by_distance.sum(axis=0)


def line_state(beta_p, log_z):
    """State on the line; the largest eigenvalue must be one here."""
    by_distance, total = transfer_matrix(beta_p, log_z)
    values, vectors = np.linalg.eigh(total)
    v = np.abs(vectors[:, -1])
    spacing = np.einsum('n,nij,i,j->', distance, by_distance, v, v)
    return v**2, 1 / spacing, by_distance * v[None, None, :] / v[None, :, None]


def log_z_at_pressure(beta_p, log_ratio):
    trial = np.array([0.5 * log_ratio, -0.5 * log_ratio])
    top = np.linalg.eigvalsh(transfer_matrix(beta_p, trial)[1])[-1]
    return trial - np.log(top)


def line_densities(log_z):
    def condition(bp):
        return np.linalg.eigvalsh(transfer_matrix(bp, log_z)[1])[-1] - 1
    beta_p = brentq(condition, 0.1, 0.4, xtol=1e-14)
    fractions, density, _ = line_state(beta_p, log_z)
    return density * fractions


beta_p_line, log_ratio_line = 0.2, 0.3
log_z_line = log_z_at_pressure(beta_p_line, log_ratio_line)
x_line, rho_line, next_neighbour = line_state(beta_p_line, log_z_line)

# Renewal recursion: density of j at distance n from an i, any neighbour rank.
any_neighbour = np.zeros((SITES, 2, 2))
for n in range(1, SITES):
    any_neighbour[n] = next_neighbour[n] + np.einsum(
        'mil,mlj->ij', next_neighbour[1:n], any_neighbour[n - 1:0:-1])
g_line = any_neighbour / (rho_line * x_line)[None, None, :]
# Both directions along the line; two atoms never share a site.
G_line = -1 + 2 * (g_line[1:] - 1).sum(axis=0)
gamma_line_kb = kirkwood_buff_factor(rho_line, x_line, G_line)

step = 1e-4
upper = log_z_at_pressure(beta_p_line, log_ratio_line + step)
lower = log_z_at_pressure(beta_p_line, log_ratio_line - step)
x_up = line_state(beta_p_line, upper)[0][0]
x_down = line_state(beta_p_line, lower)[0][0]
gamma_line_thermo = x_line[0] * (upper[0] - lower[0]) / (x_up - x_down)

partial_line = rho_line * x_line
fluctuation = np.diag(partial_line) + np.outer(partial_line, partial_line) * G_line
response = np.zeros((2, 2))
for j in range(2):
    shift = np.zeros(2)
    shift[j] = step
    response[:, j] = (line_densities(log_z_line + shift)
                      - line_densities(log_z_line - shift)) / (2 * step)
assert np.allclose(fluctuation, response, rtol=1e-5, atol=1e-8)
assert abs(gamma_line_kb / gamma_line_thermo - 1) < 1e-6

# ---------- Part 2: three-dimensional model melt ----------------------------
temperature = 1200.0                                   # K
kT = constants.k * temperature / constants.e           # eV
beta = 1 / kT
pressure_pa = 1e5
beta_p_melt = beta * pressure_pa * 1e-27 / constants.e   # 1/nm^3
diameters = np.array([0.25, 0.28])                     # nm
radii = diameters / 2
depth = np.array([[0.10, 0.12], [0.12, 0.11]])         # eV
tail_range = 0.40                                      # nm
tail_volume = np.pi**1.5 * tail_range**3               # nm^3
x_b_main = 0.30


def measures(rho):
    return (np.sum(rho), np.sum(rho * radii),
            np.sum(rho * 4 * np.pi * radii**2),
            np.sum(rho * 4 * np.pi * radii**3 / 3))


def sphere_free_energy(rho, improved=False):
    """Ideal plus hard-sphere free energy per volume, in units of kT."""
    n0, n1, n2, n3 = measures(rho)
    free = 1 - n3
    if improved:
        last = (n2**3 * (n3 + free**2 * np.log(free))
                / (36 * np.pi * n3**2 * free**2))
    else:
        last = n2**3 / (24 * np.pi * free**2)
    return (np.sum(rho * (np.log(rho) - 1)) - n0 * np.log(free)
            + n1 * n2 / free + last)


def pair_attraction(rho, depths):
    return -0.5 * beta * tail_volume * np.sum(np.outer(rho, rho) * depths)


def model_free_energy(rho):
    return sphere_free_energy(rho) + pair_attraction(rho, depth)


def chemical_potentials(rho, free_energy):
    """Derivatives of the free energy by a complex step, in units of kT."""
    tiny = 1e-20
    return np.array([np.imag(free_energy(rho + 1j * tiny * unit)) / tiny
                     for unit in np.eye(2)])


def pressure(rho, free_energy):
    return rho @ chemical_potentials(rho, free_energy) - np.real(free_energy(rho))


def density_at_pressure(x_b, free_energy, beta_p):
    x = np.array([1 - x_b, x_b])
    atom_volume = np.sum(x * np.pi * diameters**3 / 6)
    return brentq(lambda d: pressure(d * x, free_energy) - beta_p,
                  0.36 / atom_volume, 0.55 / atom_volume, xtol=1e-12)


def thermodynamic_factor(x_b, free_energy, beta_p):
    """x_A d(mu_A/kT)/dx_A at constant pressure, by central difference."""
    dx, mu_a = 1e-4, []
    for x_here in (x_b - dx, x_b + dx):
        d = density_at_pressure(x_here, free_energy, beta_p)
        rho = d * np.array([1 - x_here, x_here])
        mu_a.append(chemical_potentials(rho, free_energy)[0])
    return (1 - x_b) * (mu_a[0] - mu_a[1]) / (2 * dx)


POINTS, dr = 16384, 0.00125
r = dr * np.arange(POINTS)
k = np.pi / (POINTS * dr) * np.arange(1, POINTS)
core = np.rint((diameters[:, None] + diameters[None, :]) / 2 / dr).astype(int)
far = int(round(10.0 / dr))


def sphere_direct_correlation(rho):
    """Fourier transform of the hard-sphere direct correlation functions."""
    n0, n1, n2, n3 = measures(rho)
    free = 1 - n3
    second = np.zeros((4, 4))
    second[0, 3] = second[1, 2] = 1 / free
    second[1, 3] = n2 / free**2
    second[2, 3] = n1 / free**2 + n2**2 / (4 * np.pi * free**3)
    second = second + second.T
    second[2, 2] = n2 / (4 * np.pi * free**2)
    second[3, 3] = (n0 / free**2 + 2 * n1 * n2 / free**3
                    + n2**3 / (4 * np.pi * free**4))
    weights = []
    for radius in radii:
        surface = 4 * np.pi * radius * np.sin(k * radius) / k
        volume = 4 * np.pi * (np.sin(k * radius)
                              - k * radius * np.cos(k * radius)) / k**3
        weights.append(np.array([surface / (4 * np.pi * radius**2),
                                 surface / (4 * np.pi * radius),
                                 surface, volume]))
    c = np.zeros((k.size, 2, 2))
    for i in range(2):
        for j in range(2):
            scalar = np.einsum('ak,ab,bk->k', weights[i], second, weights[j])
            vector = k**2 * weights[i][3] * weights[j][3] * (
                (1 / radii[i] + 1 / radii[j]) / (4 * np.pi * free)
                + n2 / (4 * np.pi * free**2))
            c[:, i, j] = vector - scalar
    return c


def indirect_correlation(c, rho):
    """Ornstein-Zernike equation, then h - c in real space."""
    h = np.linalg.solve(np.eye(2) - c * rho[None, None, :], c)
    result = np.zeros((POINTS, 2, 2))
    for i in range(2):
        for j in range(2):
            series = dst(k * (h - c)[:, i, j], type=1) / 2
            result[1:, i, j] = series * k[0] / (2 * np.pi**2 * r[1:])
    result[0] = result[1]
    return result


def melt_correlations(x_b):
    density = density_at_pressure(x_b, model_free_energy, beta_p_melt)
    rho = density * np.array([1 - x_b, x_b])
    c_sphere = sphere_direct_correlation(rho)
    tail_k = tail_volume * np.exp(-(k * tail_range)**2 / 4)
    c_full = c_sphere + beta * tail_k[:, None, None] * depth
    ind_sphere = indirect_correlation(c_sphere, rho)
    ind_full = indirect_correlation(c_full, rho)
    tail_r = beta * np.exp(-(r / tail_range)**2)[:, None, None] * depth
    outside = ind_full + tail_r
    leak = ind_full - ind_sphere + tail_r
    return density, c_sphere, ind_sphere, outside, leak


def pair_integrals(outside, leak, end):
    """Integrals of g - 1 to radius r[end], split at the contact jump."""
    G = np.zeros((2, 2))
    for i in range(2):
        for j in range(2):
            m = core[i, j]
            G[i, j] = 4 * np.pi * (
                simpson((leak[:m + 1, i, j] - 1) * r[:m + 1]**2, x=r[:m + 1])
                + simpson(outside[m:end + 1, i, j] * r[m:end + 1]**2,
                          x=r[m:end + 1]))
    return G


table = []
for x_b in (0.1, 0.3, 0.5, 0.7):
    d, _, _, out_x, leak_x = melt_correlations(x_b)
    from_pairs = kirkwood_buff_factor(d, (1 - x_b, x_b),
                                      pair_integrals(out_x, leak_x, far))
    from_gibbs = thermodynamic_factor(x_b, model_free_energy, beta_p_melt)
    assert abs(from_pairs / from_gibbs - 1) < 1e-4
    table.append((x_b, d, from_pairs, from_gibbs))

x = np.array([1 - x_b_main, x_b_main])
rho0, c_sphere, ind_sphere, outside, leak = melt_correlations(x_b_main)
# Excluded cores must reproduce the hard-sphere direct correlation functions.
for i in range(2):
    for j in range(2):
        m = core[i, j]
        for index in (30, 160, 400):
            rebuilt = 4 * np.pi * simpson(
                -(1 + ind_sphere[:m + 1, i, j]) * r[:m + 1]
                * np.sin(k[index] * r[:m + 1]) / k[index], x=r[:m + 1])
            assert abs(rebuilt - c_sphere[index, i, j]) < 1e-4

G = pair_integrals(outside, leak, far)
gamma = kirkwood_buff_factor(rho0, x, G)
spread = G[0, 0] + G[1, 1] - 2 * G[0, 1]
cutoffs = (0.5, 1.0, 1.5, 2.0, 3.0)
gamma_cut = [kirkwood_buff_factor(
    rho0, x, pair_integrals(outside, leak, 2 * int(round(R / dr / 2))))
    for R in cutoffs]

# Causes: size difference alone, and no extra attraction between unlike atoms.
gamma_spheres = thermodynamic_factor(
    x_b_main, sphere_free_energy, pressure(rho0 * x, sphere_free_energy))
neutral = depth.copy()
neutral[0, 1] = neutral[1, 0] = (depth[0, 0] + depth[1, 1]) / 2
gamma_neutral = thermodynamic_factor(
    x_b_main, lambda q: sphere_free_energy(q) + pair_attraction(q, neutral),
    beta_p_melt)
assert gamma > gamma_neutral

# Neglected effects.
gamma_improved = thermodynamic_factor(
    x_b_main, lambda q: sphere_free_energy(q, True) + pair_attraction(q, depth),
    beta_p_melt)
largest_leak = max(np.max(np.abs(leak[:core[i, j] + 1, i, j]))
                   for i in range(2) for j in range(2))
gamma_no_leak = kirkwood_buff_factor(
    rho0, x, pair_integrals(outside, np.zeros_like(leak), far))
mean_depth = x @ depth @ x


def embedded_model(electrons):
    """Mean attraction replaced by an embedding energy that is, per electron,
    proportional to minus the square root of the electron density."""
    reference = rho0 * np.sum(x * electrons)

    def free_energy(q):
        ratio = np.sum(q * electrons) / reference
        embedding = -beta * tail_volume * mean_depth * rho0**2 * ratio**1.5
        return (sphere_free_energy(q) + embedding
                + pair_attraction(q, depth - mean_depth))
    return free_energy


gamma_embedded = []
for electrons in (np.array([3.0, 3.0]), np.array([3.0, 2.0])):
    model = embedded_model(electrons)
    assert abs(pressure(rho0 * x, model) - beta_p_melt) < 1e-6
    gamma_embedded.append(thermodynamic_factor(x_b_main, model, beta_p_melt))

# ---------- Output ----------------------------------------------------------
print("LINE MIXTURE (lengths in sites)")
print("core lengths AA, AB, BB:", cores_1d[0, 0], cores_1d[0, 1], cores_1d[1, 1])
print(f"unlike well: depth {well_depth_kT:.1f} kT, width {well_width} sites")
print(f"pressure/kT = {beta_p_line:.2f} per site")
print(f"x_A = {x_line[0]:.5f}, density = {rho_line:.6f} per site")
print(f"G_AA, G_AB, G_BB = {G_line[0,0]:.5f}, {G_line[0,1]:.5f}, "
      f"{G_line[1,1]:.5f} sites")
print(f"Gamma from pair sums      = {gamma_line_kb:.8f}")
print(f"Gamma from d mu_A / d x_A = {gamma_line_thermo:.8f}")
print(f"largest |fluctuation - response| = "
      f"{np.max(np.abs(fluctuation - response)):.1e} per site")
print("MODEL MELT")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV, p = {pressure_pa/1e5:.0f} bar")
print(f"diameters A, B = {diameters[0]:.3f}, {diameters[1]:.3f} nm")
print(f"attraction depths AA, AB, BB = {depth[0,0]:.3f}, {depth[0,1]:.3f}, "
      f"{depth[1,1]:.3f} eV; range {tail_range:.2f} nm")
print(f"x_A = {x[0]:.2f}, x_B = {x[1]:.2f}, density = {rho0:.4f} per nm^3")
print(f"packing fraction = {measures(rho0 * x)[3]:.4f}")
print("contact g AA, AB, BB = " + ", ".join(
    f"{1 + outside[core[i, j], i, j]:.3f}" for i, j in ((0, 0), (0, 1), (1, 1))))
print(f"G_AA, G_AB, G_BB = {G[0,0]:.6f}, {G[0,1]:.6f}, {G[1,1]:.6f} nm^3")
print(f"G_AA + G_BB - 2 G_AB = {spread:.6f} nm^3 "
      f"= {spread * constants.N_A * 1e-21:.3f} cm^3/mol")
print(f"rho x_A x_B times this = {rho0 * x[0] * x[1] * spread:.5f}")
print(f"Gamma from pair integrals = {gamma:.5f}")
print("x_B, density (nm^-3), Gamma from pairs, Gamma from d mu_A / d x_A:")
for row in table:
    print(f"  {row[0]:.1f}  {row[1]:.3f}  {row[2]:.6f}  {row[3]:.6f}")
print("Gamma with integrals cut at radius R:")
for R, value in zip(cutoffs, gamma_cut):
    print(f"  R = {R:.1f} nm: {value:.4f}")
print(f"Gamma, hard spheres alone, same density = {gamma_spheres:.4f}")
print(f"Gamma, unlike depth = mean of like depths ({neutral[0,1]:.3f} eV), "
      f"1 bar = {gamma_neutral:.4f}")
print("NEGLECTED EFFECTS")
print(f"Gamma, improved hard-sphere equation of state = {gamma_improved:.4f}")
print(f"largest |g| inside a core = {largest_leak:.4f}")
print(f"Gamma with g set to zero inside cores, unchanged outside = {gamma_no_leak:.4f}")
print(f"Gamma, embedding, 3 and 3 electrons per atom = {gamma_embedded[0]:.4f}")
print(f"Gamma, embedding, 3 and 2 electrons per atom = {gamma_embedded[1]:.4f}")
print("all good")
```

Printed output:

```
LINE MIXTURE (lengths in sites)
core lengths AA, AB, BB: 5 6 7
unlike well: depth 1.0 kT, width 3 sites
pressure/kT = 0.20 per site
x_A = 0.59863, density = 0.106907 per site
G_AA, G_AB, G_BB = -9.25463, -3.33593, -13.51895 sites
Gamma from pair sums      = 1.70532437
Gamma from d mu_A / d x_A = 1.70532437
largest |fluctuation - response| = 6.6e-12 per site
MODEL MELT
T = 1200 K, kT = 0.10341 eV, p = 1 bar
diameters A, B = 0.250, 0.280 nm
attraction depths AA, AB, BB = 0.100, 0.120, 0.110 eV; range 0.40 nm
x_A = 0.70, x_B = 0.30, density = 47.3365 per nm^3
packing fraction = 0.4343
contact g AA, AB, BB = 3.709, 3.861, 3.903
G_AA, G_AB, G_BB = -0.020497, -0.011576, -0.049224 nm^3
G_AA + G_BB - 2 G_AB = -0.046568 nm^3 = -28.044 cm^3/mol
rho x_A x_B times this = -0.46292
Gamma from pair integrals = 1.86190
x_B, density (nm^-3), Gamma from pairs, Gamma from d mu_A / d x_A:
  0.1  51.564  1.479098  1.479098
  0.3  47.336  1.861903  1.861903
  0.5  43.143  1.759639  1.759640
  0.7  38.966  1.435692  1.435692
Gamma with integrals cut at radius R:
  R = 0.5 nm: 1.6026
  R = 1.0 nm: 1.8785
  R = 1.5 nm: 1.8598
  R = 2.0 nm: 1.8624
  R = 3.0 nm: 1.8620
Gamma, hard spheres alone, same density = 1.0066
Gamma, unlike depth = mean of like depths (0.105 eV), 1 bar = 0.6778
NEGLECTED EFFECTS
Gamma, improved hard-sphere equation of state = 1.8871
largest |g| inside a core = 0.0939
Gamma with g set to zero inside cores, unchanged outside = 1.5057
Gamma, embedding, 3 and 3 electrons per atom = 2.0070
Gamma, embedding, 3 and 2 electrons per atom = 0.6459
all good
```
